# Reference Crystals and the Polarization Charge of Nitride Interfaces

Take a coherent film of Al$_{0.25}$Ga$_{0.75}$N on metal-polar GaN. With one set of rough material constants its bound interface charge comes out as 2.4 $\mu$C/cm$^2$. If spontaneous polarizations measured from zinc blende are joined to the strain-induced change of the formal polarization, the same input gives 4.1 $\mu$C/cm$^2$. If polarizations measured from the layered hexagonal crystal are joined to strain constants defined by the current through a cell, it gives 0.8 $\mu$C/cm$^2$. The charge cannot depend on a crystal that is absent from the device. What has been lost is a difference between the formal polarizations of the two reference crystals, or its counterpart in the strain term.

## Assumptions and conventions

The lower crystal L and the upper crystal U are insulators of the same polarity, and so is the interface between them. They share an in-plane cell of area $A$. The normal $+z$ is $[0001]$, pointing from a cation to the nitrogen directly above it. Electrons are treated in mean field, with spin-paired orbitals and zero macroscopic field. Fields are added later through the permittivity.

Let $e>0$, and let a bulk cell have height $c$. Its ion cores carry charges $Z_je$ at heights $z_j$, and its doubly occupied Wannier functions have centres $\bar z_n$. Define the reduced and the formal polarization by

$$p=\frac1c\Big[\sum_j Z_jz_j-2\sum_n\bar z_n\Big],\qquad P=\frac{ep}{A}.$$

Moving an ion or a centre by $c$ changes $p$ by an integer, so $P$ is defined modulo $e/A$. A branch is one consistent choice of that integer. Cores have charge $+3$ for the cation and $+5$ for nitrogen. I assign four Wannier functions to each nitrogen and then add 3 to every $p$.

**Theorem.** Let each material X have a reference crystal R of the same composition, with formal polarization $P_X^R$. Then, modulo $e/A$,

$$\sigma=P_L-P_U=(P_L-P_L^R)-(P_U-P_U^R)+\Delta^R,\qquad \Delta^R=P_L^R-P_U^R .$$

The complete sum is independent of R. Without $\Delta^R$, two references agree if and only if their $\Delta^R$ agree, and the result is correct if and only if $\Delta^R$ vanishes, both modulo $e/A$. On the branch just chosen, $\Delta^R=0$ for layered hexagonal references. For cubic zinc-blende references with in-plane areas $A_L$ and $A_{U0}$, the relaxed areas of the two materials,

$$\Delta^Z=\frac{3e}{4}\Big(\frac1{A_L}-\frac1{A_{U0}}\Big).$$

If both zinc-blende references are instead cubic crystals built on the shared area, $\Delta^Z=0$.

The decomposition itself follows by adding and subtracting $P_L^R$ and $P_U^R$. The physics lies in $\sigma=P_L-P_U$ and in the values of the two references.

## Lemma 1: the interface charge

**Claim.** $A\sigma/e=p_L-p_U+N$, with $N$ an integer.

**Proof.** Let $\rho(z)$ be the charge per unit height in one in-plane cell, and $\Phi(z)$ the charge below $z$, so $\Phi'=\rho$. By Gauss's law the field is $\Phi/(\epsilon_0A)$ plus a constant. The macroscopic interface charge is therefore the average of $\Phi$ over one period deep in U, minus its average over one period deep in L. Let $f(z)$ rise linearly from 0 to 1 over one period $c_L$ in L, stay at 1 through the interface, and fall linearly to 0 over one period $c_U$ in U. Integration by parts gives

$$\int\rho f\,dz=-\int f'\Phi\,dz=\langle\Phi\rangle_U-\langle\Phi\rangle_L=A\sigma ,$$

because $f'$ is $1/c_L$ on the first ramp and $-1/c_U$ on the second.

Next, replace each Wannier cloud by a point charge at its centre. Where $f$ is linear over the cloud, this changes nothing. At a kink it does make an error. But the two kinks of one ramp have opposite changes of slope and lie one period apart, so each sees the same periodic array of clouds. Their summed errors cancel.

In L, let the point charges of cell $n$ be $q_i$ at $nc_L+\zeta_i$, with $\sum_iq_i=0$ and $\sum_iq_i\zeta_i=ec_Lp_L$. Let the ramp start at $r$ and let cell $M$ be the last bulk cell. For each $i$ exactly one copy, in cell $m$ say, lies on the ramp, and there $f=(mc_L+\zeta_i-r)/c_L$. The $M-m$ copies above it have $f=1$. Hence

$$\sum_{n\le M}f(nc_L+\zeta_i)=\frac{mc_L+\zeta_i-r}{c_L}+M-m=M+\frac{\zeta_i-r}{c_L}.$$

Multiplying by $q_i$ and summing removes all terms independent of $i$ and leaves $ep_L$. In U the ramp descends, so the same count gives a constant minus $\zeta_i/c_U$, hence $-ep_U$. The remaining ions and Wannier functions near the interface all have $f=1$. Each carries a whole number of charges $e$, so together they contribute $Ne$. ∎

The argument uses Wannier functions localized along $z$ that become the bulk ones away from the interface. In an insulating stack these exist at each in-plane wavevector. The centres are followed continuously in that wavevector and averaged, and an integer that varies continuously is constant. A metallic interface breaks this step.

If the stack consists of complete cation-nitrogen pairs with four Wannier functions per nitrogen, each remaining pair has charge $3+5-8=0$, so $N=0$. Exchanging one group-III element for another near the interface leaves this count unchanged.

**A model in which the gap is guaranteed.** Consider $s$ and $p$ orbitals on every atom, with hopping between cations and anions alone. All anion levels lie at or below 0 eV, all cation levels at or above 3 eV, and half the states are filled. Any state built from anion orbitals has mean energy at most 0, and such states span half the space. By the min-max principle, half the eigenvalues are at most 0. Applied to the cation orbitals, the same principle puts the other half at or above 3 eV. The gap therefore stays open for every geometry, and also while the hopping is switched on from zero. During that process the four functions that start on each nitrogen can be followed continuously.

The model has no self-consistent field and no on-site $s$–$p$ dipole. It tests the theorem, and its polarizations are not predictions for GaN or AlN. For two model crystals with lattice constants near those of the nitrides, the wavefunction phases of the separate bulk crystals give $p_L-p_U=-0.00140$. The site charges of a stack containing the interface, averaged with $f$, give $-0.00140$ as well. Giving the last lower bilayer the cations of U leaves the value at $-0.00140$.

## Lemma 2: the layered hexagonal reference

**Claim.** $p=0$ on the chosen branch, for any lattice constants.

**Proof.** A wurtzite cell has cations at heights $0$ and $c/2$, and nitrogens at $uc$ and $(u+\tfrac12)c$. If all Wannier functions sat on nitrogen, their centres would sum to $4u+4(u+\tfrac12)=8u+2$ in units of $c$. Let $\delta$ be the true sum minus this one. Then

$$p=3+\tfrac32+5\big(2u+\tfrac12\big)-2(8u+2+\delta)=3-6u-2\delta .$$

The layered hexagonal crystal has $u=\tfrac12$: each nitrogen lies in the plane of the neighbouring cations. That plane is a mirror, which reverses $\delta$. So $\delta=-\delta$ modulo 1, and $\delta$ is 0 or $\tfrac12$. It is 0 in the ionic limit and cannot jump while the gap stays open. Thus $\delta=0$ and $p=3-3=0$. ∎

This reference is connected to wurtzite by moving $u$ alone. In the model, at fixed $a$ and $c$, $p$ runs through 0.000, 0.149, 0.322, 0.525 and 0.742 as $u$ goes from 0.5 to 0.377 in equal steps. A polarization near $\tfrac34e/A$ is therefore the change along a continuous insulating path.

The zero belongs to the branch. If an integer $m$ is added to every $p$, the hexagonal term becomes $me(1/A_L-1/A_{U0})$ for references at relaxed areas. Nothing physical changes, because the strain-induced change of $P_U$ shifts by the same amount and enters $\sigma$ with a minus sign. But the term may then no longer be dropped. On the branch $m=-3$, which is the bare ionic count, it amounts to 35.5 $\mu$C/cm$^2$ for the two model crystals.

## Lemma 3: the zinc-blende reference

**Claim.** For cubic zinc blende along $[111]$, $p=\tfrac34$ on the same branch.

**Proof.** With in-plane lattice constant $a$, the bond length is $b=\sqrt6\,a/4$ and the bilayer height is $h=\sqrt6\,a/3$, so $b/h=\tfrac34$. The nitrogen site has tetrahedral symmetry. The sum of the displacements of its four Wannier centres is a vector that this symmetry must preserve. No nonzero vector is preserved. Because centres are defined only up to lattice translations, the symmetry also permits certain isolated nonzero sums, which it changes by a lattice translation. Continuity from the ionic limit excludes them, as in Lemma 2. So the four centres average to the nitrogen position. One pair, with its cation at height 0, has dipole $e(5b-8b)=-3eb$. The repeat period has three pairs and height $3h$, hence

$$p=3+\frac{3(-3b)}{3h}=3-\frac94=\frac34 .\qquad ∎$$

Composition does not enter, but cubic shape does. The model gives 0.75000 for both materials, and again for U when its cubic cell is built on the area of L. Stretching the zinc-blende form of L by 3% along $[111]$ at fixed $a$ gives 0.712. A strained, trigonal zinc-blende crystal is therefore not a universal reference, and its own polarization would have to be calculated.

**Completion of the proof.** Lemma 1 gives $\sigma=P_L-P_U$, and adding and subtracting the reference values gives the decomposition. Lemma 2 gives $P^R=0$ for both layered crystals. Lemma 3 gives $P^R=3e/(4A_X)$ for a cubic reference of area $A_X$, and the difference is $\Delta^Z$.

When does $\Delta^Z$ vanish modulo $e/A$? With $A=A_L$, dividing by $e/A_L$ leaves $\tfrac34(1-A_L/A_{U0})$. This is below $\tfrac34$, and it exceeds $-1$ as long as $A_L/A_{U0}<\tfrac73$. In that range, which contains all ordinary lattice mismatches, the only integer it can equal is 0, and that requires $A_L=A_{U0}$. ∎

**Two further cases.** First, let L be cubic zinc blende and U wurtzite of one compound, on the same area. This is an idealization, since a real coherent zinc-blende layer is in general slightly strained away from cubic shape. Then $\sigma=3e/(4A)-P_U$. The spontaneous polarization measured from zinc blende is thus minus the charge of this stacking boundary. Measured from the hexagonal crystal, both sides have large polarizations, and their difference is the same.

Second, let the polarity of U be reversed. Its zinc-blende value becomes $-\tfrac34$, and the reference term is $\tfrac32e/A$ even for equal areas. Modulo $e/A$ this is half a quantum, so the assumption of equal polarity cannot be omitted.

## Strain decides which bookkeeping is complete

Suppose the polarization is known for the relaxed film. The theorem needs that of the strained film. Let both in-plane directions be stretched by $\varepsilon_1$, so $A=A_{U0}(1+\varepsilon_1)^2$. Differentiating $P=ep/A$ at $\varepsilon_1=0$ gives

$$\frac{dP}{d\varepsilon_1}=\frac eA\frac{dp}{d\varepsilon_1}-2P .$$

The first term is the charge that flows through each cell, which a current measurement records. It defines the proper constant, $2e_{31}^{\rm prop}=(e/A)\,dp/d\varepsilon_1$. The full derivative defines the improper constant, $2e_{31}^{\rm imp}=dP/d\varepsilon_1$. The factors 2 arise because two directions are strained. Therefore

$$e_{31}^{\rm imp}=e_{31}^{\rm prop}-P .$$

Strain along $z$ leaves $A$ unchanged, so $e_{33}$ needs no such distinction. For the relaxed model crystal U, with $c$ and $u$ held fixed, a perturbation sum over its states gives $dp/d\varepsilon_1=1.1288$. With $p=0.7274$ the full derivative in units of $e/A$ should be $1.1288-2(0.7274)=-0.3260$. Finite differences of the formal polarization give $-0.326$. These fixed-$u$ slopes test the identity only. In a real crystal $u$ responds to the strain, which can even reverse the sign of $dp/d\varepsilon_1$, and the constants used for a film must include that response.

Now write $P_{U0}=3e/(4A_{U0})+S_U$, where $S$ is the spontaneous polarization measured from zinc blende. Let $\Pi=2e_{31}^{\rm prop}\varepsilon_1+e_{33}\varepsilon_3$, and take $p$ to be linear in strain. Since $ep=AP$, the strained film obeys $AP_U=A_{U0}(P_{U0}+\Pi)$, or

$$P_U=\frac{3e}{4A}+\frac{A_{U0}}{A}(S_U+\Pi).$$

The lower crystal has $P_L=3e/(4A)+S_L$. The large terms cancel:

$$\sigma=S_L-\frac{A_{U0}}{A}(S_U+\Pi).$$

Zinc-blende values with proper constants and this area factor therefore need no added reference term: the proper constants have already moved the film's reference to the shared area. An improper constant depends on which $P$ is subtracted. Take it on the chosen branch, with $P=P_{U0}$ near $\tfrac34e/A$. Zinc-blende values with this constant do need $\Delta^Z$. Hexagonal values need this constant, or equivalently the area factor. To first order in strain, these are three statements of one identity. On another branch the term $me(1/A_L-1/A_{U0})$ must be added. A constant formed as $e_{31}^{\rm prop}-S_U$ only reproduces the area factor, so it goes with zinc-blende values and no $\Delta^Z$.

The model shows the size of the omission. Its charge is $-0.25$ $\mu$C/cm$^2$. With the formal strain change and hexagonal references, dropping $\Delta^R$ still gives $-0.25$. With zinc-blende references it gives $+8.63$, and the missing term is $-8.88$ $\mu$C/cm$^2$. Here even the sign of the charge would be wrong.

## Al$_{0.25}$Ga$_{0.75}$N on GaN

The inputs are assumed values of realistic size, not measured data, interpolated linearly in composition. The lattice constants are 0.319 nm for GaN and 0.317 nm for the film. Relative to zinc blende, $S_L=-3.0$ and $S_U=-4.5$ $\mu$C/cm$^2$. The film has $e_{31}^{\rm prop}=-52.5$ and $e_{33}=97.5$ $\mu$C/cm$^2$, and $C_{13}/C_{33}=0.265$. The strains are

$$\varepsilon_1=\frac{0.319}{0.317}-1=0.631\%,\qquad \varepsilon_3=-2\frac{C_{13}}{C_{33}}\varepsilon_1=-0.334\%,$$

where the second follows from zero stress along $z$. Hence

$$\Pi=2(-52.5)(0.00631)+97.5(-0.00334)=-0.99\ \mu{\rm C/cm^2}.$$

The area ratio is $(0.317/0.319)^2=0.9875$, so

$$\sigma=-3.0-0.9875(-4.5-0.99)=2.42\ \mu{\rm C/cm^2},$$

or $1.51\times10^{13}$ elementary charges per cm$^2$. It is positive and attracts electrons to the interface, where the band offset keeps them on the GaN side. Relative to the hexagonal crystal, GaN has 133.35 and the strained film 130.93 $\mu$C/cm$^2$, and their difference is again 2.42.

The zinc-blende reference term is $-1.73$ $\mu$C/cm$^2$. To first order in strain it equals $-\tfrac32(e/A)\varepsilon_1$, so it is of the same order in mismatch as the piezoelectric term and cannot be neglected as a higher correction. Three incorrect accounts follow:

- Zinc-blende values with the full area-scaled strain change of the formal polarization, $P_U-P_{U0}$, and no $\Delta^Z$ give $2.42+1.73=4.15$ $\mu$C/cm$^2$, which is 71% above the full result.
- Hexagonal values with the proper constant and no area factor give 0.76 $\mu$C/cm$^2$, which is 68% below it.
- Zinc-blende values with the proper constant and $\Delta^Z$ added as well give 0.69 $\mu$C/cm$^2$, because the area change is counted twice.

Using $P_{U0}+2e_{31}^{\rm imp}\varepsilon_1+e_{33}\varepsilon_3$ in place of the area-scaled formula changes $\sigma$ by 0.03 $\mu$C/cm$^2$, about 1%.

## From bound charge to a real device

Under an undoped barrier like the one below, the electron gas is smaller than $\sigma/e$, because part of the bound charge maintains a field in the barrier. Take an undoped barrier of thickness $t=20$ nm and relative permittivity 9, a surface barrier $\phi=1.4$ eV, a band offset $\Delta E=0.5$ eV, and no field deep in the GaN. The band edge of the barrier lies $\phi$ above the Fermi level at the surface. At the interface it lies $\Delta E-E_0-E_F$ above it, where $E_0$ is the subband energy and $E_F$ the Fermi energy measured from the subband. The difference divided by $et$ is the field, and Gauss's law gives

$$n=\frac{\sigma}{e}-\frac{\epsilon}{e^2t}\,(\phi-\Delta E+E_0+E_F).$$

For an effective mass of $0.2\,m_e$, with $E_0=0.32$ eV from a triangular well at half the interface field and $E_F=0.14$ eV, $n=1.17\times10^{13}$ cm$^{-2}$. This estimate keeps one subband and treats the barrier as an infinitely high wall. With a finite offset, some of the gas enters the barrier and a second subband near the Fermi level is partly filled, so the two energies are rough. The density is less sensitive: an error of 0.05 eV in $E_0+E_F$ changes it by about 1%. Since $E_F$ is about five times $k_BT$ at 300 K, the gas is degenerate. Within this one-subband estimate, and with all other inputs fixed, $n$ is the same at 450 K to three digits. A 10% heavier mass along $c$ changes it by only $2\times10^{10}$ cm$^{-2}$. The barrier field is 0.7 MV/cm. The bound charge alone, with no compensating charge and no field in the GaN, would give 3.0 MV/cm, close to a rough breakdown field of 3.5 MV/cm. A WKB estimate with the well mass used in the barrier gives a direct tunnelling probability near $10^{-32}$ for an electron whose motion along $z$ reaches the Fermi level. Electrons in the lowest subband see a barrier higher by $E_F$ and tunnel less. This estimate excludes leakage through defects.

Real films break the assumption of a periodic crystal with linearly interpolated constants. An assumed bowing coefficient of 2 $\mu$C/cm$^2$ moves the film polarization by 0.38 $\mu$C/cm$^2$, or 15% of $\sigma$. A rough pyroelectric mismatch over 150 K gives 0.05. Relaxing 10% of the strain changes the piezoelectric part by 0.10 $\mu$C/cm$^2$. That last figure is only a size estimate: misfit dislocations remove the common in-plane cell, and with it a premise of the theorem. The complete values are in the numerical output.

## Table of computed values

```
MODEL cells a,c (nm), u: L 0.32 0.52 0.377 | U relaxed 0.31 0.496 0.382 | U strained 0.32 0.488 0.388
Smallest gap, all model crystals and interfaces: 6.071 eV
p wurtzite L: 0.74199 e per cell
p wurtzite U strained: 0.74339 e per cell
p wurtzite U relaxed: 0.72744 e per cell
p layered hexagonal L, U: 0.00000, 0.00000 e per cell
p cubic zinc blende L, U, U at shared area: 0.75000, 0.75000, 0.75000 e per cell
p zinc blende L stretched 3% along [111]: 0.71233 e per cell
p on path hexagonal to wurtzite L: 0.000 0.149 0.322 0.525 0.742
p_L - p_U from Berry phases: -0.00140 e per cell
Interface charge from populations, abrupt: -0.00140 e per cell
Interface charge from populations, altered: -0.00140 e per cell
Model sigma: -0.25 uC/cm2
Model sigma, hexagonal, reference term dropped: -0.25 uC/cm2
Model sigma, zinc blende, reference term dropped: 8.63 uC/cm2
Model zinc-blende reference term, formula: -8.88 uC/cm2
Hexagonal reference term on branch m=-3: 35.53 uC/cm2
Proper strain slope dp/deps (perturbation sum): 1.1288
Improper slope, finite difference: -0.3260
Improper slope, proper minus 2p: -0.3260
EXAMPLE x=0.25; a GaN, AlN, film: 0.319, 0.311, 0.317 nm
P rel. zinc blende GaN, AlN, film: -3.0, -9.0, -4.50 uC/cm2
Film e31 proper, e33: -52.5, 97.5 uC/cm2; C13/C33: 0.265
eps1, eps3: 0.631, -0.334 %; proper piezo: -0.988 uC/cm2
P rel. hexagonal GaN, film relaxed, film strained: 133.35, 133.58, 130.93 uC/cm2
Film e31 improper: -186.1 uC/cm2
sigma: 2.420 uC/cm2 = 1.510e+13 cm^-2
Zinc-blende reference term: -1.726 uC/cm2
Wrong: zinc blende, improper e31, term dropped: 4.146 uC/cm2 = 2.588e+13 cm^-2
Wrong: hexagonal with proper e31, no area term: 0.763 uC/cm2
Wrong: zinc blende, proper e31, term added again: 0.694 uC/cm2
Neglect: first-order strain formula minus area-scaled: 0.0282 uC/cm2
Neglect: alloy bowing, rough 2 uC/cm2 times x(1-x): 0.375 uC/cm2
Neglect: pyroelectric mismatch, rough 3e-4 uC/cm2K, 150 K: 0.045 uC/cm2
Neglect: 10% strain relaxation, piezo part: 0.099 uC/cm2
Barrier 20.0 nm, surface barrier 1.4 eV, offset 0.5 eV, mass 0.2, permittivity 9.0
Electron gas at 300 K, 450 K: 1.172e+13, 1.172e+13 cm^-2
Gas density change for 10% heavier mass along c: 2.32e+10 cm^-2
Subband energy, Fermi energy above it, kT at 300 K: 0.321, 0.140, 0.0259 eV
Barrier field unscreened, screened: 3.04, 0.68 MV/cm (rough breakdown 3.5 MV/cm)
log10 of direct tunnelling probability to gate: -32.1
```
